# Integrating Antiferroelectric Discharge Data Without Artificial Energy Gain: verification in Python

```python
"""Released energy of an antiferroelectric capacitor from a noisy discharge record.

Result under test:
  W = sum_k h_k * mean(V) * mean(S) - B,   S = I - offset + g1*V + g3*V**3
h_k: positive intervals from a least-squares monotone reconstruction of time stamps
V, I: voltage and current leaving the positive plate; mean: over an interval's ends
g1, g3: leakage coefficients from hold readings; B: mean of rectified noise
The standard uncertainty of W combines noise, timing, hold fit and meter gains.
All quantities are in SI units unless a name or printed label says otherwise.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.stats import norm

# Model film and discharge
area, thickness, eps_r = 1e-8, 10e-9, 30.0
p_sat, v_back, v_width = 0.20, 1.0, 0.30
v_max, duration, n_int = 3.0, 10e-6, 400
g1_true, g3_true, offset_true = 2e-6, 0.5e-6, 5e-6
# Measurement model
min_gap, sig_t = 15e-9, 20e-9
sig_v, sig_i, rho = 0.05, 20e-6, 0.5
cov_vi = rho * sig_v * sig_i
sig_hold, u_gain_v, u_gain_i = 0.5e-6, 0.005, 0.005
hold_v = np.linspace(0.0, v_max, 7)
theta_true = np.array([offset_true, g1_true, g3_true])
volume = area * thickness


def plate_charge(v):
    pol = 0.5 * p_sat * (np.tanh((v - v_back) / v_width)
                         + np.tanh((v + v_back) / v_width))
    return area * (epsilon_0 * eps_r * v / thickness + pol)


def capacitance(v):
    steps = (np.cosh((v - v_back) / v_width) ** -2
             + np.cosh((v + v_back) / v_width) ** -2)
    return area * (epsilon_0 * eps_r / thickness + 0.5 * p_sat / v_width * steps)


def leakage(v):
    return g1_true * v + g3_true * v ** 3


def voltage(t):
    return 0.5 * v_max * (1 + np.cos(np.pi * t / duration))


def circuit_current(t):
    v = voltage(t)
    slope = -0.5 * v_max * np.pi / duration * np.sin(np.pi * t / duration)
    return -capacitance(v) * slope - leakage(v)


def mid(x):
    return 0.5 * (x[..., 1:] + x[..., :-1])


def source_current(v, i, theta):
    return i - theta[0] + theta[1] * v + theta[2] * v ** 3


def energy_sum(h, v, i, theta):
    return np.sum(h * mid(v) * mid(source_current(v, i, theta)), axis=-1)


def leak_rectification(v1, v2, g1, g3, sv):
    return 0.5 * g1 * sv**2 + 1.5 * g3 * sv**2 * (v1**2 + v1*v2 + v2**2 - sv**2)


def noise_bias(h, v, theta):
    leak = leak_rectification(v[..., :-1], v[..., 1:], theta[1], theta[2], sig_v)
    return np.sum(h * (0.5 * cov_vi + leak), axis=-1)


def reconstruct_times(stamps, total, gap):
    """Closest times with fixed ends and all intervals at least gap."""
    n = len(stamps) - 1
    index = np.arange(n + 1)
    means, counts = [], []
    for value in (stamps - gap * index)[1:-1]:
        mean, count = value, 1
        while means and means[-1] > mean:
            old_mean, old_count = means.pop(), counts.pop()
            mean = (mean * count + old_mean * old_count) / (count + old_count)
            count += old_count
        means.append(mean)
        counts.append(count)
    top = total - n * gap
    inner = np.clip(np.repeat(means, counts), 0.0, top)
    return np.concatenate(([0.0], inner, [top])) + gap * index


def node_share(x):
    out = np.zeros(len(x) + 1)
    out[:-1] += 0.5 * x
    out[1:] += 0.5 * x
    return out


def sensitivities(h, v, i, theta):
    d_i = node_share(h * mid(v))
    d_v = node_share(h * mid(source_current(v, i, theta)))
    d_v += (theta[1] + 3 * theta[2] * v**2) * d_i
    d_theta = np.array([-d_i.sum(), d_i @ v, d_i @ v**3])
    return d_v, d_i, d_theta


def wide_power_steps(power, half=5):
    k = np.arange(1, len(power))
    low = np.maximum(k - 1 - half, 0)
    high = np.minimum(k + half, len(power) - 1)
    return (power[high] - power[low]) / (high - low)


def fit_hold(v, reading):
    design = np.column_stack([np.ones_like(v), -v, -v**3])
    theta = np.linalg.lstsq(design, reading, rcond=None)[0]
    return theta, sig_hold**2 * np.linalg.inv(design.T @ design)


def analyse(stamps, v, i, theta, cov_theta):
    t = reconstruct_times(stamps, duration, min_gap)
    h = np.diff(t)
    w = energy_sum(h, v, i, theta) - noise_bias(h, v, theta)
    d_v, d_i, d_theta = sensitivities(h, v, i, theta)
    u_noise = np.sqrt(np.sum(sig_v**2 * d_v**2 + sig_i**2 * d_i**2
                             + 2 * cov_vi * d_v * d_i))
    power = mid(v) * mid(source_current(v, i, theta))
    u_time = sig_t * np.linalg.norm(wide_power_steps(power))
    u_hold = np.sqrt(d_theta @ cov_theta @ d_theta)
    u_gain = abs(w) * np.hypot(u_gain_v, u_gain_i)
    return t, w, np.array([u_noise, u_time, u_hold, u_gain])


rng = np.random.default_rng(20)
extra = rng.random(n_int)
gaps = min_gap + (duration - n_int * min_gap) * extra / extra.sum()
t_true = np.concatenate(([0.0], np.cumsum(gaps)))
v_true = voltage(t_true)
i_true = circuit_current(t_true)


def noise(shape):
    a, b = rng.standard_normal(shape), rng.standard_normal(shape)
    return sig_v * a, sig_i * (rho * a + np.sqrt(1 - rho**2) * b)


def simulate_record():
    gain_v = 1 + u_gain_v * rng.standard_normal()
    gain_i = 1 + u_gain_i * rng.standard_normal()
    stamps = t_true.copy()
    stamps[1:-1] += sig_t * rng.standard_normal(n_int - 1)
    dv, di = noise(n_int + 1)
    v = (v_true + dv) / gain_v
    i = (i_true + offset_true + di) / gain_i
    hold = offset_true - leakage(hold_v) + sig_hold * rng.standard_normal(len(hold_v))
    theta, cov_theta = fit_hold(hold_v / gain_v, hold / gain_i)
    return stamps, v, i, theta, cov_theta, gain_v * gain_i


# Reference energy from Q(V) alone, by parts, without any time samples
w_ref = v_max * plate_charge(v_max) - quad(plate_charge, 0, v_max, epsabs=0,
                                           epsrel=1e-11, limit=200)[0]
heat_ref = quad(lambda x: voltage(x * duration) * leakage(voltage(x * duration)),
                0, 1, epsabs=0, epsrel=1e-10)[0] * duration

# Noise-free sampling: energy, heat, charge and order of convergence
i_read = i_true + offset_true
w_clean = energy_sum(gaps, v_true, i_read, theta_true)
w_load_clean = energy_sum(gaps, v_true, i_read, np.array([offset_true, 0, 0]))
assert abs(w_clean / w_ref - 1) < 1e-3
assert abs((w_clean - w_load_clean) / heat_ref - 1) < 1e-3
q_ref = plate_charge(v_max) - plate_charge(0.0)
q_clean = np.sum(gaps * mid(source_current(v_true, i_read, theta_true)))
assert abs(q_clean / q_ref - 1) < 1e-4
grid_errors = []
for n in (400, 800):
    tt = np.linspace(0, duration, n + 1)
    grid_errors.append(energy_sum(np.diff(tt), voltage(tt),
                                  circuit_current(tt) + offset_true, theta_true) - w_ref)
order_ratio = grid_errors[0] / grid_errors[1]
assert 3.8 < order_ratio < 4.2

# Monotone reconstruction against a general constrained optimizer (times in ns)
max_qp_difference = 0.0
for trial in range(5):
    true_small = np.linspace(0, 225, 10)
    obs = true_small.copy()
    obs[1:-1] += 20 * rng.standard_normal(8)

    def full(x):
        return np.concatenate(([0.0], x, [225.0]))
    difference_matrix = np.diff(np.eye(10), axis=0)[:, 1:-1]
    sol = minimize(lambda x: 0.5 * np.sum((x - obs[1:-1])**2), true_small[1:-1],
                   jac=lambda x: x - obs[1:-1], method="SLSQP",
                   constraints={"type": "ineq", "fun": lambda x: np.diff(full(x)) - 15,
                                "jac": lambda x: difference_matrix},
                   options={"ftol": 1e-13, "maxiter": 500})
    gap_to_qp = np.max(np.abs(full(sol.x) - reconstruct_times(obs, 225.0, 15.0)))
    max_qp_difference = max(max_qp_difference, gap_to_qp)
assert max_qp_difference < 1e-3

# Pairing rule on a linear capacitor with uneven voltage steps
cap = 1e-9
steps_v = np.concatenate(([3.0], np.sort(rng.uniform(0, 3, 20))[::-1], [0.0]))
released = -np.diff(cap * steps_v)
assert np.isclose(np.sum(mid(steps_v) * released), 0.5 * cap * 9, rtol=1e-12)
left_excess = np.sum(steps_v[:-1] * released) - 0.5 * cap * 9
assert np.isclose(left_excess, 0.5 * cap * np.sum(np.diff(steps_v)**2), rtol=1e-10)
w_left = np.sum(v_true[:-1] * -np.diff(plate_charge(v_true)))
assert w_left > w_ref

# Rectified leakage noise: Gaussian quadrature over two independent voltages
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
weights = weights / weights.sum()
va, vb, s_big = 2.0, 1.7, 0.5
x1, x2 = va + s_big * nodes[:, None], vb + s_big * nodes[None, :]
product = 0.25 * (x1 + x2) * (leakage(x1) + leakage(x2))
corrected = product - leak_rectification(x1, x2, g1_true, g3_true, s_big)
average = weights @ corrected @ weights
exact_product = 0.25 * (va + vb) * (leakage(va) + leakage(vb))
assert np.isclose(average, exact_product, rtol=1e-11)
assert weights @ product @ weights > 1.05 * exact_product

# Sensitivities against finite differences
d_v, d_i, d_theta = sensitivities(gaps, v_true, i_read, theta_true)
for k in (0, 57, 210, 333, n_int):
    for which, step, formula in ((0, 1e-4, d_v[k]), (1, 1e-6, d_i[k])):
        values = []
        for sign in (1, -1):
            data = [v_true.copy(), i_read.copy()]
            data[which][k] += sign * step
            values.append(energy_sum(gaps, data[0], data[1], theta_true))
        slope_fd = (values[0] - values[1]) / (2 * step)
        assert abs(slope_fd - formula) < 1e-5 * np.max(np.abs((d_v, d_i)[which]))
for j in range(3):
    shift = np.zeros(3)
    shift[j] = 1e-6
    change = energy_sum(gaps, v_true, i_read, theta_true + shift) - w_clean
    assert np.isclose(change / 1e-6, d_theta[j], rtol=1e-6)

# Mean effect of correlated noise at known times
dv, di = noise((4000, n_int + 1))
noisy = energy_sum(gaps, v_true + dv, i_read + di, theta_true) - w_clean
bias_predicted = np.mean(noise_bias(gaps, v_true + dv, theta_true))
bias_seen, bias_se = noisy.mean(), noisy.std(ddof=1) / np.sqrt(len(noisy))
assert abs(bias_seen - bias_predicted) < 4 * bias_se
assert bias_predicted > 5 * bias_se

# One record analysed in full
stamps, v, i, theta, cov_theta, _ = simulate_record()
t_rec, w_one, parts = analyse(stamps, v, i, theta, cov_theta)
u_one = np.linalg.norm(parts)
h_rec = np.diff(t_rec)
theta_offset = np.array([theta[0], 0.0, 0.0])
w_load = energy_sum(h_rec, v, i, theta_offset) - 0.5 * cov_vi * duration
w_with_offset = energy_sum(h_rec, v, i, np.zeros(3)) - 0.5 * cov_vi * duration
q_one = np.sum(h_rec * mid(source_current(v, i, theta)))
q_leak = np.sum(h_rec * mid(theta[1] * v + theta[2] * v**3))
w_skip_one = energy_sum(np.maximum(np.diff(stamps), 0), v, i, theta)
backward = int(np.sum(np.diff(stamps) < 0))
assert abs(w_one - w_ref) < 4 * u_one

# Repeated records: coverage, timing error and false gain of shortcuts
n_shots = 2000
rows = []
power_clean = mid(v_true) * mid(source_current(v_true, i_read, theta_true))
power_norm = np.linalg.norm(np.diff(power_clean))
for shot in range(n_shots):
    st, vv, ii, th, cth, gain = simulate_record()
    tr, ww, pp = analyse(st, vv, ii, th, cth)
    hh = np.diff(tr)
    err_raw, err_rec = np.linalg.norm(st - t_true), np.linalg.norm(tr - t_true)
    assert hh.min() > min_gap * (1 - 1e-6) and np.isclose(hh.sum(), duration)
    assert err_rec <= err_raw * (1 + 1e-9)
    w_time = power_clean @ hh
    assert abs(w_time - w_clean) <= power_norm * err_raw * (1 + 1e-9)
    h_obs = np.diff(st)
    h_skip = np.maximum(h_obs, 0)
    source_mid = mid(source_current(vv, ii, th))
    clip_gain = np.sum(hh * mid(vv) * (np.maximum(source_mid, 0) - source_mid))
    signed = energy_sum(h_obs, vv, ii, th) - noise_bias(h_obs, vv, th)
    rows.append([ww, np.linalg.norm(pp), w_time, h_skip.sum(),
                 energy_sum(h_skip, vv, ii, th), clip_gain,
                 ww * gain, signed * gain, err_raw**2, err_rec**2])
(w_all, u_all, w_timing, t_skip, w_skip, clip_all,
 w_cal, signed_cal, raw2, rec2) = np.array(rows).T
mean_error = np.mean(w_all - w_ref)
u_rms = np.sqrt(np.mean(u_all**2))
z_std = np.std((w_all - w_ref) / u_all)
coverage = np.mean(np.abs(w_all - w_ref) < 2 * u_all)
assert abs(mean_error) < 0.1 * u_rms
assert 0.92 < z_std < 1.08
timing_predicted = sig_t * power_norm
assert abs(w_timing.std() / timing_predicted - 1) < 0.15
spread = np.full(n_int, np.sqrt(2) * sig_t)
spread[[0, -1]] = sig_t
skip_formula = np.sum(gaps * norm.cdf(gaps / spread)
                      + spread * norm.pdf(gaps / spread)) / duration
skip_seen = t_skip.mean() / duration
assert abs(skip_seen - skip_formula) < 0.003 and skip_formula > 1.05
assert w_skip.mean() > 1.05 * w_ref and clip_all.mean() > 0

nano = 1e9
to_density = 1e-6 / volume
print(f"Film: thickness {thickness*1e9:.0f} nm, area {area:.1e} m^2, eps_r {eps_r:.0f}")
print(f"Step polarization {p_sat:.2f} C/m^2, centre {v_back:.2f} V, width {v_width:.2f} V")
print(f"Discharge from {v_max:.1f} V in {duration*1e6:.0f} us, samples {n_int+1}")
print(f"Noise: voltage {sig_v:.3f} V, current {sig_i*1e6:.1f} uA, correlation {rho:.2f}")
print(f"Stamp error {sig_t*1e9:.0f} ns, minimum gap {min_gap*1e9:.0f} ns")
print(f"Mean true gap {gaps.mean()*1e9:.1f} ns")
print(f"Hold-reading noise {sig_hold*1e6:.2f} uA, hold voltages {len(hold_v)}")
print(f"Relative gain uncertainty: voltage {u_gain_v:.4f}, current {u_gain_i:.4f}")
print(f"True offset {offset_true*1e6:.2f} uA, g1 {g1_true*1e6:.2f} uA/V, g3 {g3_true*1e6:.3f} uA/V^3")
print(f"Fitted offset {theta[0]*1e6:.2f} uA, g1 {theta[1]*1e6:.2f} uA/V, g3 {theta[2]*1e6:.3f} uA/V^3")
print(f"Reference released energy {w_ref*nano:.4f} nJ")
print(f"Reference leakage heat {heat_ref*nano:.4f} nJ")
print(f"Noise-free sampling error {(w_clean-w_ref)*nano:.6f} nJ")
print(f"Error ratio on halving uniform steps {order_ratio:.3f}")
print(f"Largest difference from constrained optimizer {max_qp_difference:.1e} ns")
print(f"Starting-voltage rule, noise-free excess {(w_left-w_ref)*nano:.4f} nJ")
print(f"ONE RECORD: backward intervals {backward} of {n_int}")
print(f"Smallest reconstructed interval {h_rec.min()*1e9:.2f} ns")
print(f"Released energy {w_one*nano:.4f} nJ, standard uncertainty {u_one*nano:.4f} nJ")
for label, value in zip(("electrical noise", "timing", "hold fit", "meter gains"), parts):
    print(f"  uncertainty from {label} {value*nano:.4f} nJ")
print(f"Noise correction B {noise_bias(h_rec, v, theta)*nano:.5f} nJ")
print(f"Delivered energy {w_load*nano:.4f} nJ, leakage heat {(w_one-w_load)*nano:.4f} nJ")
print(f"Delivered energy if offset is ignored {w_with_offset*nano:.4f} nJ")
print(f"Released charge {q_one*nano:.4f} nC, reference {q_ref*nano:.4f} nC")
print(f"Conductive charge {q_leak*nano:.4f} nC")
print(f"Energy if backward intervals are skipped {w_skip_one*nano:.4f} nJ")
print(f"Released density {w_one*to_density:.2f} J/cm^3, uncertainty {u_one*to_density:.2f} J/cm^3")
print(f"Reference density {w_ref*to_density:.2f} J/cm^3")
print(f"REPEATED RECORDS: {n_shots}")
print(f"Mean error {mean_error*nano:.5f} nJ, rms stated uncertainty {u_rms*nano:.4f} nJ")
print(f"Standard deviation of error/uncertainty {z_std:.3f}")
print(f"Fraction within two standard uncertainties {coverage:.3f}")
print(f"Rms stamp error: raw {np.sqrt(raw2.mean()/(n_int-1))*1e9:.2f} ns, "
      f"reconstructed {np.sqrt(rec2.mean()/(n_int-1))*1e9:.2f} ns")
print(f"Timing-only scatter {w_timing.std()*nano:.5f} nJ, formula {timing_predicted*nano:.5f} nJ")
print(f"Timing-only mean shift {(w_timing.mean()-w_clean)*nano:.6f} nJ")
print(f"Scatter without gain errors: reconstructed {w_cal.std()*nano:.4f} nJ, "
      f"signed raw {signed_cal.std()*nano:.4f} nJ")
print(f"Skipped-interval duration factor {skip_seen:.4f}, formula {skip_formula:.4f}")
print(f"Skipped-interval mean energy factor {w_skip.mean()/w_ref:.4f}")
print(f"Mean gain from clipping negative currents {clip_all.mean()*nano:.5f} nJ")
print(f"Noise bias at known times {bias_seen*nano:.5f} nJ, formula {bias_predicted*nano:.5f} nJ")
print(f"Standard error of that simulated bias {bias_se*nano:.5f} nJ")
print("OK")
```

Running it gives:

```
Film: thickness 10 nm, area 1.0e-08 m^2, eps_r 30
Step polarization 0.20 C/m^2, centre 1.00 V, width 0.30 V
Discharge from 3.0 V in 10 us, samples 401
Noise: voltage 0.050 V, current 20.0 uA, correlation 0.50
Stamp error 20 ns, minimum gap 15 ns
Mean true gap 25.0 ns
Hold-reading noise 0.50 uA, hold voltages 7
Relative gain uncertainty: voltage 0.0050, current 0.0050
True offset 5.00 uA, g1 2.00 uA/V, g3 0.500 uA/V^3
Fitted offset 4.54 uA, g1 1.14 uA/V, g3 0.584 uA/V^3
Reference released energy 3.1961 nJ
Reference leakage heat 0.1782 nJ
Noise-free sampling error 0.000025 nJ
Error ratio on halving uniform steps 4.000
Largest difference from constrained optimizer 8.6e-12 ns
Starting-voltage rule, noise-free excess 0.0158 nJ
ONE RECORD: backward intervals 81 of 400
Smallest reconstructed interval 15.00 ns
Released energy 3.1840 nJ, standard uncertainty 0.0350 nJ
  uncertainty from electrical noise 0.0257 nJ
  uncertainty from timing 0.0066 nJ
  uncertainty from hold fit 0.0036 nJ
  uncertainty from meter gains 0.0225 nJ
Noise correction B 0.00274 nJ
Delivered energy 3.0124 nJ, leakage heat 0.1716 nJ
Delivered energy if offset is ignored 3.0809 nJ
Released charge 2.7573 nC, reference 2.7969 nC
Conductive charge 0.0675 nC
Energy if backward intervals are skipped 3.4736 nJ
Released density 31.84 J/cm^3, uncertainty 0.35 J/cm^3
Reference density 31.96 J/cm^3
REPEATED RECORDS: 2000
Mean error 0.00144 nJ, rms stated uncertainty 0.0350 nJ
Standard deviation of error/uncertainty 1.015
Fraction within two standard uncertainties 0.944
Rms stamp error: raw 20.00 ns, reconstructed 12.83 ns
Timing-only scatter 0.00624 nJ, formula 0.00640 nJ
Timing-only mean shift -0.000057 nJ
Scatter without gain errors: reconstructed 0.0270 nJ, signed raw 0.0293 nJ
Skipped-interval duration factor 1.1235, formula 1.1234
Skipped-interval mean energy factor 1.1165
Mean gain from clipping negative currents 0.00387 nJ
Noise bias at known times 0.00232 nJ, formula 0.00271 nJ
Standard error of that simulated bias 0.00039 nJ
OK
```
